# A Pinning Factor of One Does Not Rule Out an Interface Dipole

Five model metals with work functions 4.1, 4.4, 4.7, 5.0 and 5.3 eV are placed on an oxide with electron affinity 2.5 eV. Their electron barriers come out as 1.977, 2.277, 2.577, 2.877 and 3.177 eV. Each step of 0.3 eV in work function raises the barrier by 0.3 eV, so the pinning factor is one. Yet every barrier is 0.377 eV higher than the work function minus the affinity. Something at the interface lifts the oxide bands by more than a third of an electronvolt, and the slope does not register it.

## The belief and its appeal

The pinning factor is the slope $S=d\varphi/d\Phi$ of the barrier $\varphi$ against the metal work function $\Phi$. The belief is that $S=1$ proves the absence of an interface dipole. It has a sound root. Without a dipole, the barrier is $\Phi-\chi$, where $\chi$ is the oxide affinity, and the slope is one. In the usual model of pinning, charge in gap states forms a dipole that opposes changes of the barrier, and the slope falls below one. It is tempting to run the argument backwards and read a slope of one as a dipole of zero. That step confuses a quantity with its derivative.

## What the slope measures

Take the metal's Fermi level as the zero of electron energy, and let the oxide carry no field. The vacuum level just outside the free metal surface lies at $\Phi$. If the separate surfaces could be joined without any rearrangement of charge, the oxide conduction band would lie $\chi$ below that level, at $\Phi-\chi$. Let $\Delta$ be the further rise in electron energy, from metal to oxide, due to charge at the interface beyond that of the two free surfaces. Then

$$\varphi(\Phi)=\Phi-\chi+\Delta(\Phi).$$

The affinity belongs to the oxide and is the same for all metals, so differentiation gives

$$S=\frac{d\varphi}{d\Phi}=1+\frac{d\Delta}{d\Phi}.$$

Hence $S=1$ throughout a range of work functions means $d\Delta/d\Phi=0$ there: the dipole step is constant. Its value has dropped out. It survives in the intercept, since $\varphi=\Phi+(\Delta-\chi)$ when $\Delta$ is constant.

## The size of a fixed dipole

Let the metal face, at $z=0$, carry a charge $+eN$ per area, and let a sheet at $z=\delta$, on the oxide side of a thin layer, carry $-eN$. The layer has relative permittivity $\varepsilon_i$. Gauss's law gives a field

$$F=\frac{eN}{\varepsilon_0\varepsilon_i}$$

between the sheets, pointing towards the oxide, and no field outside them. The electron energy is $U=-eV$, and $dV/dz=-F$, so $dU/dz=+eF$. The energy therefore rises towards the oxide by

$$\Delta_0=eF\delta=\frac{e^2N\delta}{\varepsilon_0\varepsilon_i}.$$

Reversing the two charges reverses the sign.

In the example $N=5\times10^{13}\ \mathrm{cm^{-2}}=0.5\ \mathrm{nm^{-2}}$, $\delta=0.25$ nm and $\varepsilon_i=6$. With $e/\varepsilon_0=18.095$ V nm,

$$\Delta_0=\frac{18.095\times0.5\times0.25}{6}\ \mathrm{eV}=0.377\ \mathrm{eV}.$$

This is the offset in the opening numbers. One elementary charge for every 2 nm² of interface suffices to produce it.

## When gap states respond

A fixed dipole may share the interface with states that charge and discharge. Place states of constant density $D$, per energy and area, at $z=\delta$. Their neutrality level lies $c$ below the oxide conduction band. If the band edge at their plane is at $\varphi_s$, the neutrality level is at $\varphi_s-c$. Filling the states up to the Fermi level at zero gives an excess of

$$n=D\,[0-(\varphi_s-c)]=D(c-\varphi_s)$$

electrons per area. Thermal smearing does not change this count while the band edges are many $k_BT$ away: for constant $D$, the electrons lost below the Fermi level equal those gained above it.

The excess electrons form a sheet $-en$ at $\delta$, balanced by $+en$ on the metal. Replacing $N$ by $n$ in the dipole formula gives their energy step,

$$\frac{e^2\delta}{\varepsilon_0\varepsilon_i}D(c-\varphi_s)=-\alpha(\varphi_s-c),\qquad \alpha=\frac{e^2D\delta}{\varepsilon_0\varepsilon_i}.$$

Now let a fixed dipole contribute $\Delta_a$ between metal and states, and another contribute $\Delta_b$ deeper in the oxide, beyond the states. The states feel only the first:

$$\varphi_s=\Phi-\chi+\Delta_a-\alpha(\varphi_s-c).$$

Collecting $\varphi_s$ on the left gives $(1+\alpha)\varphi_s=\Phi-\chi+\Delta_a+\alpha c$. Divide by $1+\alpha$, write $S=1/(1+\alpha)$, and note that $\alpha/(1+\alpha)=1-S$. Adding the deeper step then yields

$$\varphi=S(\Phi-\chi+\Delta_a)+(1-S)c+\Delta_b.$$

The fixed dipoles shift every barrier by $S\Delta_a+\Delta_b$. No work function appears in this shift, so the slope remains $S$.

For $D=1\times10^{14}\ \mathrm{eV^{-1}cm^{-2}}$, $\alpha=18.095\times1.0\times0.25/6=0.754$ and $S=1/1.754=0.570$. The 0.377 eV dipole placed before the states shifts all five barriers by $0.570\times0.377=0.215$ eV. Placed beyond them, it shifts all five by the full 0.377 eV. A numerical solution of Poisson's equation, with the states filled at 300 K, gives the same two shifts and a fitted slope of 0.570 in both cases.

The total dipole follows by subtracting $\Phi-\chi$ from the barrier:

$$\Delta=-(1-S)(\Phi-\chi-c)+S\Delta_a+\Delta_b.$$

The factor $S$ in the second term contains the states' screening of $\Delta_a$; the first term is the part of their response that depends on the metal. When $D\to0$, $S\to1$ and this term vanishes, but $\Delta_a+\Delta_b$ remains. This is the true content of the belief: within this model, a slope of one requires $\alpha\to0$, so that the states build no metal-dependent dipole, either because they are absent or because $\delta$ is too small for their charge to make a step. It says nothing about fixed dipoles. In the opposite limit $\alpha\to\infty$, the barrier tends to $c+\Delta_b$. The states then screen out a dipole in front of them completely, but not one behind them.

A slope below one also needs careful reading. Without fixed dipoles, the total step is zero when $\Phi=\chi+c$. With $c=2.2$ eV this is the metal at 4.7 eV. Its barrier is 2.200 eV, just $\Phi-\chi$, although the slope is 0.570. When the oxide carries no field, a slope below one shows that the dipole varies with the metal, not that every metal has one.

## Two limits of the argument

Any change in the total step $\Delta$ at a given metal shifts that metal's barrier by the same amount. That a fixed dipole in front of responding states shifts the barriers of all metals equally is a further result, and it relied on constant $D$. Suppose instead that the density is $D[1+(u/w)^2]$, with $u$ the energy from the neutrality level. The Fermi level lies at $u_F=c-\varphi_s$. Neglecting thermal smearing, a small change of $\varphi_s$ changes the charge in proportion to the density at $u_F$, so $\alpha$ is replaced by its local value:

$$\frac{d\varphi_s}{d\Delta_a}=\frac{1}{1+\alpha(1+u_F^2/w^2)}.$$

Screening is weakest at $u_F=0$. A positive dipole raises $\varphi_s$. A small one moves metals with $u_F>0$ (low work function) towards this point and the others away from it; the 0.377 eV dipole is large enough to carry the 4.4 eV metal slightly past it. For $w=0.5$ eV the shifts are 0.196, 0.211, 0.209, 0.191 and 0.167 eV, and the fitted slope falls from 0.541 to 0.514. Here a fixed dipole does change the slope, because the states' answer to it depends on the metal.

The second limit concerns fitting. A least-squares slope is the covariance of $\varphi$ and $\Phi$ divided by the variance of $\Phi$. Inserting $\varphi=\Phi-\chi+\Delta$, where the constant $\chi$ has no covariance with anything, gives

$$S_{\rm fit}=1+\frac{\mathrm{cov}(\Delta,\Phi)}{\mathrm{var}(\Phi)}.$$

Steps of 0.400, 0.325, 0.300, 0.325 and 0.400 eV on the five metals are symmetric about the middle one, so their covariance with $\Phi$ is zero. The fitted slope is one, while the dipole varies by 0.1 eV. A fitted slope of one does not even prove that the dipole is constant; the residuals of the fit must be examined as well.

## Reading the intercept

The opening barriers lie on a line with intercept $0.377-2.5=-2.123$ eV. Someone who assumes a zero dipole will report an affinity of 2.12 eV instead of 2.5 eV, and the line will fit perfectly. Barriers alone give only the difference $\Delta-\chi$. If the affinity is known to 0.2 eV, the dipole inherits that uncertainty, which is more than half of its value here.

A comparison can avoid the affinity. Measure the same metals with and without the fixed dipole, keeping the oxide, its gap states and their response $\alpha$ unchanged. For constant $D$ and no field in the oxide in either case, $\chi$ then cancels, and the difference is $S\Delta_a+\Delta_b$. An inserted layer that also moves the states away from the metal changes $\alpha$, and with it $S$, so the difference then depends on the metal.

The field must also be controlled. Suppose barriers are read at one common bias, with the same far electrode, across 10 nm of oxide with static permittivity $\varepsilon_{ox}=20$. The resulting field adds to that of the fixed dipole. On an unpinned interface, the band drop $W$ that this added field causes across layer and oxide rises one for one with $\Phi$; here it runs from 0.8 to 2.0 eV. The fixed charge is already accounted for in $\Delta_0$, so $\varepsilon F$ of the added field is continuous, which divides this drop in proportion to thickness over permittivity. The part across the layer, which lowers the barrier seen beyond it, is

$$W\,\frac{\delta/\varepsilon_i}{\delta/\varepsilon_i+t/\varepsilon_{ox}}=W\,\frac{0.0417}{0.0417+0.5}=0.077\,W.$$

The apparent slope becomes $1-0.077=0.923$.

The image force acts in the same direction. With $A=e^2/(16\pi\varepsilon_0\varepsilon_\infty)$, an electron at distance $x$ from the metal has the extra energy $-A/x-eFx$, where $F$ is now the magnitude of the oxide field that pulls it away. The maximum lies where $A/x^2=eF$, and its value is $-2\sqrt{AeF}$. For optical permittivity $\varepsilon_\infty=4$ and the fields of 0.74 to 1.85 MV/cm found here, the lowering grows from 0.163 to 0.258 eV, which alone gives an apparent slope of 0.921. The two corrections should not simply be added, because the image formula already counts a field drop across the layer: the barrier top lies 0.7 to 1.1 nm from the metal, beyond the layer, and both effects together give a slope of 0.867, against 0.844 from adding them. Either one makes an unpinned interface look partly pinned. At equal field, each is the same for all metals and leaves the slope alone.

## Beside a real gate stack

The affinity, the gap and the oxide permittivities (20 static, 4 optical) are rough values for HfO₂, while the thickness and permittivity of the thin layer are assumed. The gap-state density was chosen to give partial pinning, and the fixed dipole to give a step of a few tenths of an electronvolt. The unpinned interface with $S=1$ is an idealisation for this oxide: the empirical estimate $S\approx1/[1+0.1(\varepsilon_\infty-1)^2]$ gives about 0.53 for $\varepsilon_\infty=4$. The 10 nm oxide is thicker than a typical gate dielectric. At 3 nm, the formula above gives a layer share of $0.0417/(0.0417+0.15)=0.22$, and this share alone brings the apparent slope at common bias down to about 0.78; with the image force included, for the same band drops, it is about 0.72. The band drops of 0.8 to 2.0 eV used above would then mean oxide fields of 2.1 to 5.2 MV/cm, the upper end being close to breakdown in HfO₂, so the bias would have to be chosen to give smaller drops.

Real metals can also react with the oxide, so that $N$ differs from metal to metal. If it rose steadily by 10% across the five metals, the step would grow by 0.038 eV over 1.2 eV, and the slope would be 1.03. Nor is the dipole a smooth sheet. For charges on a square lattice 1.41 nm apart, with permittivity 6 throughout, the potential ripples by 44 meV from peak to valley at 1 nm from the metal, about 12% of the mean step. The figure is sensitive to both choices: it is about 180 meV at 0.7 nm, and a permittivity of 20 beyond the layer roughly halves both values. The main values are in the numerical output below; those for the 3 nm oxide and for the varying $N$ follow from the formulas above.

## Calculated quantities

```
INPUTS (rough regime of HfO2; model metals)
Metal work functions (eV): 4.1 4.4 4.7 5.0 5.3
Oxide affinity (eV): 2.5
Oxide gap (eV): 5.8
Neutrality level below conduction band (eV): 2.2
Layer thickness (nm): 0.25
Layer relative permittivity: 6.0
Fixed dipole charge density (1e13 cm^-2): 5.0
Gap-state density (1e14 eV^-1 cm^-2): 1.0
e/eps0 (V nm): 18.0951
RESULTS
Fixed dipole step, formula (eV): 0.3770
Fixed dipole step, Poisson integration (eV): 0.3770
Barriers, no states, no dipole (eV): 1.600 1.900 2.200 2.500 2.800
Barriers, no states, dipole (eV): 1.977 2.277 2.577 2.877 3.177
Slopes of these two: 1.0000 1.0000
Intercept with dipole (eV): -2.1230
Affinity misread if dipole is taken as zero (eV): 2.1230
State response alpha: 0.7540
Slope from formula 1/(1+alpha): 0.5701
Barriers, states, no dipole (eV): 1.858 2.029 2.200 2.371 2.542
Barriers, states, dipole before states (eV): 2.073 2.244 2.415 2.586 2.757
Barriers, states, dipole beyond states (eV): 2.235 2.406 2.577 2.748 2.919
Fitted slopes of these three: 0.5701 0.5701 0.5701
Mean shift, dipole before states (eV): 0.2149
Mean shift, dipole beyond states (eV): 0.3770
Total dipole step, states only (eV): 0.258 0.129 0.000 -0.129 -0.258
ENERGY-DEPENDENT STATES, D(u) = D*(1 + (u/w)^2)
Width w (eV): 0.5
Shifts by dipole before states (eV): 0.196 0.211 0.209 0.191 0.167
Slope without and with dipole: 0.5408 0.5142
VARYING DIPOLE WITH FITTED SLOPE ONE
Dipole steps (eV): 0.400 0.325 0.300 0.325 0.400
Fitted slope: 1.0000
NEGLECTED EFFECTS, UNPINNED INTERFACE AT EQUAL BIAS
Oxide thickness (nm): 10.0
Oxide permittivity, static and optical: 20.0 4.0
Total band drop over layer and oxide (eV): 0.8 1.1 1.4 1.7 2.0
Oxide fields (MV/cm): 0.738 1.015 1.292 1.569 1.846
Drop across layer (eV): 0.062 0.085 0.108 0.131 0.154
Apparent slope from layer drop alone: 0.9231
Image-force lowering (eV): 0.163 0.191 0.216 0.238 0.258
Apparent slope from image force alone: 0.9213
Dipole spacing on square lattice (nm): 1.414
Lateral ripple, peak to valley, 1.0 nm from metal (meV): 44.0
Thermal energy at 300 K (meV): 25.85
```
